\section*{Characteristic Lifetime Required by a Ten-Year Failure Limit}

\section{Problem}

A chip is to work for ten years, and the probability that its gate oxide breaks down within that time may be at most 0.01 percent. The time to the first breakdown follows a two-parameter Weibull distribution with slope $\beta=1.5$. The characteristic lifetime $\eta$ is the scale parameter of this distribution, defined by
\begin{equation}
F(t)=1-\exp\left[-\left(\frac{t}{\eta}\right)^{\beta}\right],
\qquad \eta>0,\quad \beta>0,
\label{eq:weibull}
\end{equation}
where $F(t)$ is the probability that a chip has failed by time $t$.

\begin{enumerate}
\item Estimate by scaling the smallest $\eta$ that meets the limit.
\item Find it without approximation, and compare the two results.
\item The lifetime is to be demonstrated on small capacitors at raised voltage. Which characteristic lifetime must they show?
\end{enumerate}

For the third part, take an SiO$_2$ gate oxide 2.8 nm thick, with a total gate area of 0.1 cm$^2$ per chip, used at 1.5 V and 378 K. The capacitors have an area of $10^{-4}$ cm$^2$ and are stressed at 2.6 V at the same temperature. Assume that lifetime varies with voltage as $V^{-n}$ with $n=44$, and that the slope is the same under stress and in use.

Throughout, $t=10$ years is the service time and $p=10^{-4}$ the allowed probability. Both $p$ and $\eta$ refer to a whole chip under use conditions unless a capacitor is named. The first breakdown counts as failure.

\section{First estimate by scaling}

Long before the characteristic lifetime, $x=(t/\eta)^\beta$ is small and $1-e^{-x}\approx x$. The failed fraction then follows a power law,
\begin{equation}
F(t)\approx\left(\frac{t}{\eta}\right)^\beta .
\label{eq:power}
\end{equation}
On logarithmic axes this is a straight line that rises by $\beta=1.5$ decades in probability for each decade in time. Continued upwards, the line reaches the value 1 at $t=\eta$. From $p=10^{-4}$ to 1 there are four decades in probability, so there are $4/1.5=2.67$ decades in time between the service time and $\eta$:
\begin{equation}
\eta_{\rm est}=t\,p^{-1/\beta}
=10\times\left(10^{4}\right)^{2/3}\ \text{years}
=10\times 464.16\ \text{years}\approx 4642\ \text{years}.
\label{eq:estimate}
\end{equation}

The true distribution does not reach 1 at $t=\eta$. This does no harm to the estimate, because the power law is applied to the chips at ten years alone. Its continuation to 1 is a way of reading the parameter $\eta$ from the prefactor of the early line.

\section{Exact solution}

\subsection{From failure rate to failed fraction}

The meaning of the slope is seen from the failure rate $h(t)$, the probability per unit time that a chip still working at time $t$ fails. For the Weibull law it is
\begin{equation}
h(t)=\frac{\beta}{\eta}\left(\frac{t}{\eta}\right)^{\beta-1}.
\end{equation}
For $\beta>1$ the rate grows with time, which describes wear-out; for $\beta=1$ it is constant. The surviving fraction $S=1-F$ loses $hS\,dt$ in the interval $dt$, so that
\begin{equation}
\frac{dS}{dt}=-h(t)S,\qquad S(0)=1 .
\end{equation}
Division by $S$ and integration from 0 to $t$ give
\begin{equation}
\ln S(t)=-\int_0^t\frac{\beta}{\eta}\left(\frac{s}{\eta}\right)^{\beta-1}ds
=-\int_0^{t/\eta}\beta u^{\beta-1}\,du
=-\left(\frac{t}{\eta}\right)^\beta ,
\end{equation}
where $u=s/\eta$. This is Eq.~\eqref{eq:weibull}. At $t=\eta$ the exponent is $-1$ for every slope, hence $F(\eta)=1-e^{-1}=63.2$ percent.

\subsection{The threshold}

The requirement is $F(t)\le p$, or
\begin{equation}
1-\exp\left[-\left(\frac{t}{\eta}\right)^\beta\right]\le p
\quad\Longleftrightarrow\quad
\exp\left[-\left(\frac{t}{\eta}\right)^\beta\right]\ge 1-p .
\end{equation}
The logarithm is an increasing function and keeps the direction of the inequality. Multiplication by $-1$ then reverses it:
\begin{equation}
\left(\frac{t}{\eta}\right)^\beta\le L,
\qquad L\equiv-\ln(1-p)>0 .
\end{equation}
Both sides are positive, and raising to the positive power $1/\beta$ preserves the order, so $t/\eta\le L^{1/\beta}$. Solving for $\eta$ gives
\begin{equation}
\boxed{\;\eta\ge\eta_{\min}=t\,L^{-1/\beta}
=t\left[-\ln(1-p)\right]^{-1/\beta}\;}
\label{eq:exact}
\end{equation}
Each step can be reversed, so the condition is both necessary and sufficient. With $L=1.00005\times10^{-4}$,
\begin{equation}
\eta_{\min}=10\times\left(1.00005\times10^{-4}\right)^{-2/3}\ \text{years}
=10\times464.14\ \text{years}\approx4641\ \text{years}.
\end{equation}
The characteristic lifetime must therefore exceed about 4600 years. The word ``about'' covers a rounding: with $\eta=4600$ years, Eq.~\eqref{eq:weibull} gives 0.01014 percent failed after ten years, slightly above the limit. A characteristic lifetime of 1000 years, a hundred times the service time, gives 0.1 percent, ten times too many.

\section{Comparison of the two results}

The difference follows from the expansion $L=p+p^2/2+\dots=p(1+p/2+\dots)$. Inserted in Eq.~\eqref{eq:exact}, it gives
\begin{equation}
\eta_{\min}=t\,p^{-1/\beta}\left(1+\frac p2+\dots\right)^{-1/\beta}
=\eta_{\rm est}\left(1-\frac{p}{2\beta}+\dots\right).
\end{equation}
Relative to the estimate, the shift is $-10^{-4}/3=-3.3\times10^{-5}$, or about $-0.2$ years. The sign holds for every $p$ between 0 and 1: since $L>p$, the estimate lies above the exact threshold and errs on the safe side.

The estimate becomes poor when the allowed fraction is large. For $p=1-e^{-1}$ the exact result is $\eta_{\min}=t$, whereas scaling gives $(0.632)^{-2/3}t=1.36\,t$, which is 36 percent too high.

Two special cases of the slope show where the long lifetime comes from. For $\beta=1$, the constant failure rate, the estimate is $t/p=10^5$ years. For $\beta\to\infty$ all chips fail at nearly the same time and $\eta_{\min}\to t$. The ratio $\eta_{\min}/t$ thus measures the width of the distribution between its 0.01 and 63.2 percent points. It is no forecast that chips will work for thousands of years: other mechanisms may end their life, and the requirement concerns the first ten years.

The dependence on slope follows from $\ln\eta_{\min}=\ln t-(\ln L)/\beta$. At fixed $t$ and $p$,
\begin{equation}
\frac{\partial\ln\eta_{\min}}{\partial\beta}
=\frac{\ln L}{\beta^2}=\frac{-9.21}{2.25}=-4.09 .
\end{equation}
The derivative is negative because $L<1$. For finite changes Eq.~\eqref{eq:exact} itself is used: it gives about 11\,900 years for $\beta=1.3$ and 2250 years for $\beta=1.7$. An error of 0.2 in the slope matters far more here than the small-$p$ approximation.

\section{What the capacitors must show}

\subsection{Area}

Divide the gate area of the chip into $N$ parts, each as large as one capacitor. Let the parts break down independently with the same distribution, and let the first breakdown end the life of the chip. The chip survives if all parts survive, so the probabilities multiply:
\begin{equation}
S_{\rm chip}(t)=\left[S_{\rm cap}(t)\right]^N
=\exp\left[-N\left(\frac{t}{\eta_{\rm cap}}\right)^\beta\right]
=\exp\left[-\left(\frac{t}{\eta_{\rm cap}N^{-1/\beta}}\right)^\beta\right].
\end{equation}
This is a Weibull law with the same slope and with $\eta_{\rm chip}=\eta_{\rm cap}N^{-1/\beta}$. Here $N=0.1/10^{-4}=1000$, and
\begin{equation}
\eta_{\rm cap}=N^{1/\beta}\eta_{\min}
=1000^{2/3}\times4641\ \text{years}
=100\times4641\ \text{years}\approx4.64\times10^5\ \text{years}.
\end{equation}
The smaller object must have the longer characteristic lifetime, because it offers fewer places for a breakdown.

\subsection{Voltage}

The assumed law $\eta\propto V^{-n}$ shortens the lifetime under stress by the factor
\begin{equation}
A=\left(\frac{2.6}{1.5}\right)^{44}=3.24\times10^{10}.
\end{equation}
With $3.156\times10^7$ s in a year, the required characteristic lifetime of the capacitors under stress is
\begin{equation}
\eta_{\rm stress}=\frac{4.64\times10^5\times3.156\times10^7\ \text{s}}{3.24\times10^{10}}
\approx450\ \text{s}.
\end{equation}
Capacitors that just meet it break down within minutes; better ones take longer. Scale and slope must still be fitted to a sample. For 50 capacitors that just meet the limit, the fitted slope scatters between about 1.3 and 1.9 (5 to 95 percent points), and the inferred failed fraction of chips between about $0.02\,p$ and $11\,p$. The price is a long extrapolation in both probability and voltage. Combining the area law with Eq.~\eqref{eq:exact} gives $\eta_{\rm cap}=t(N/L)^{1/\beta}$, so the slope now acts on $N/L\approx10^7$ instead of $1/L\approx10^4$. With areas, voltages and $n$ held fixed, the required stress lifetime is about 2400 s for $\beta=1.3$ and 130 s for $\beta=1.7$. If instead $\beta=1.5$ and $n=42$, the acceleration is smaller by $(2.6/1.5)^2=3.0$, and the capacitors must last about 1360 s. The form of the law matters more than such a change of $n$. An exponential law $\eta\propto e^{-\gamma V}$ with the same logarithmic slope at 2.6 V, $\gamma=44/2.6$ V$^{-1}$, gives $A=1.2\times10^8$ and requires about $1.2\times10^5$ s. The 450 s holds only if the power law holds down to 1.5 V.

\section{When the assumptions fail}

Each of the following changes is made alone, with the other parameters held at their values above.

\paragraph{Voltage and temperature.} A steady overvoltage of 2 percent divides $\eta$ by $1.02^{44}=2.39$. By Eq.~\eqref{eq:power} the failed fraction grows by $2.39^{1.5}=3.7$, to 0.037 percent for a chip that just met the limit. For temperature, take $\eta\propto\exp(E_a/k_BT)$ with a rough activation energy $E_a=0.6$ eV. A rise from 378 to 388 K divides $\eta$ by
\begin{equation}
\exp\left[\frac{E_a}{k_B}\left(\frac1{378\ \text{K}}-\frac1{388\ \text{K}}\right)\right]=1.61 .
\end{equation}

\paragraph{Defective chips.} Let a fraction $q$ of the chips carry defects that make them fail early in service. The others, with failed fraction $F$, must satisfy
\begin{equation}
q+(1-q)F\le p
\quad\Longleftrightarrow\quad
F\le\frac{p-q}{1-q}.
\end{equation}
For $q=0.005$ percent, half the allowance is spent, and Eq.~\eqref{eq:exact} with the reduced limit requires about 7370 years. For $q\ge p$ no finite $\eta$ of the sound chips can meet the requirement.

\paragraph{Differences between chips.} Let $\eta=\eta_{\rm m}e^{\sigma z}$, where $\eta_{\rm m}$ is the median and $z$ a normal variable of zero mean and unit variance. While the power law holds for the chips that dominate the average,
\begin{equation}
\langle F\rangle\approx\left(\frac{t}{\eta_{\rm m}}\right)^\beta
\left\langle e^{-\beta\sigma z}\right\rangle
=\left(\frac{t}{\eta_{\rm m}}\right)^\beta e^{\beta^2\sigma^2/2}.
\end{equation}
The average follows by completing the square in the Gaussian integral. Setting $\langle F\rangle=p$ and taking the power $1/\beta$ shows that the median must exceed the former threshold by $e^{\beta\sigma^2/2}$. For $\sigma=0.5$ this factor is 1.21, and the median must be about 5600 years.

\paragraph{Survival of the first breakdown.} Suppose that a chip fails only at its second breakdown, and that breakdowns occur independently at the rate $h(t)$. Their number by time $t$ is then Poisson distributed with mean $x=(t/\eta)^\beta$. The probabilities of none and of one are $e^{-x}$ and $xe^{-x}$, so the limiting condition is
\begin{equation}
1-e^{-x}(1+x)=\frac{x^2}{2}-\frac{x^3}{3}+\dots=p .
\end{equation}
The leading term gives $x\approx\sqrt{2p}=0.0141$; a numerical root search gives $x=0.0142$. Hence $\eta=t\,x^{-1/\beta}\approx170$ years, 27 times less than before. This relief is lost if the first breakdown already disturbs the circuit, and it is reduced if the leakage after the first breakdown can grow enough to do so within the service time.

\paragraph{Finite lots.} The limit concerns a probability, not a count. In a lot of $M=10^4$ independent chips that just meet it, the expected number of failures is $Mp=1$. The chance of more than one is
\begin{equation}
1-(1-p)^M-Mp(1-p)^{M-1}\approx1-2e^{-1}\approx26\ \text{percent}.
\end{equation}
One lot with two failures is therefore weak evidence that the limit is broken.

\section{The model beside a real gate oxide}

The thickness, slope, voltages and exponent are rough values in the regime of SiO$_2$ gate oxides somewhat below 3 nm; they do not describe a particular process. The 450 s is a lower bound to be shown, not a predicted breakdown time. A sound oxide of this thickness can last far longer at 2.6 V; slope and exponent must then be measured at higher voltage, which lengthens the extrapolation. Voltage divided by thickness gives nominal fields of 5.4 MV/cm in use and 9.3 MV/cm under stress. The fields in the oxide differ from these, since flat-band voltage and the potential drops in gate and substrate are ignored. Tunnelling current flows through so thin an oxide before any breakdown, and the model does not count it as failure. The assumption that the first breakdown is fatal has a large effect: counting only the second breakdown as failure, under the independence assumed above, lowers the requirement from about 4600 to 170 years, and counting only the third lowers it to about 50 years. In the other direction, a slope of 1.3 raises it to about 11\,900 years. The threshold of about 4641 years thus applies to a uniform population with slope 1.5 and the first breakdown as failure, and it must be recalculated when any of these conditions changes.
